# Helium by Hartree-Fock: why the energy is not twice the orbital energy: verification in Python

```python
# Helium, restricted Hartree-Fock, 1s^2, hartree atomic units, fixed point nucleus Z = 2.
# Orbital phi = P(r) Y00 / r with int P^2 dr = 1.
# Equation: -P''/2 - Z P/r + (Y/r) P = eps P,  Y(r)/r = int P(s)^2 / max(r,s) ds.
# Energy: E = T + Vne + F0 = 2 I + F0, T = int P'^2, Vne = -2Z int P^2/r,
#         F0 = int int P(r)^2 P(s)^2 / max(r,s).
# Under test: E = -2.861680, eps = -0.917956, and E = 2 eps - F0 at self-consistency.
# Method: three-point finite differences (step h, box radius R), Richardson extrapolation.
# Independent road: Roothaan solution in s Gaussians with the full 2J - K operator.
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto

Z, R = 2.0, 20.0
EV = physical_constants['Hartree energy in eV'][0]
zeta = Z - 5.0 / 16.0
def q(f, a, b):
    return quad(f, a, b, epsabs=1e-12, epsrel=1e-12, limit=200)[0]

# angular average of 1/r12 equals 1/max(r,s)
for a, b in [(0.3, 1.1), (2.0, 0.7), (1.0, 1.2)]:
    avg = 0.5 * q(lambda u: 1 / np.sqrt(a * a + b * b - 2 * a * b * u), -1, 1)
    assert abs(avg - 1 / max(a, b)) < 1e-10

# Slater orbital: quadrature of the definitions against closed forms
def slater(x, z):
    return 2 * z**1.5 * x * np.exp(-z * x)
def y_quad(x, z):
    return q(lambda s: slater(s, z)**2, 0, x) + x * q(lambda s: slater(s, z)**2 / s, x, 40)
def slater_parts(z):
    one = q(lambda x: 2 * z**3 * ((1 - z * x) * np.exp(-z * x))**2 - Z * slater(x, z)**2 / x, 0, 40)
    two = quad(lambda x: slater(x, z)**2 * y_quad(x, z) / x, 0, 30, epsabs=1e-10, limit=200)[0]
    return one, two
for x in (0.2, 1.0, 3.0):
    assert abs(y_quad(x, zeta) - (1 - (1 + zeta * x) * np.exp(-2 * zeta * x))) < 1e-10
    d = 1e-2
    ypp = (y_quad(x + d, zeta) - 2 * y_quad(x, zeta) + y_quad(x - d, zeta)) / d**2
    assert abs(ypp + slater(x, zeta)**2 / x) < 2e-3      # O(d^2) difference error
I_s, F_s = slater_parts(zeta)
assert abs(I_s - (zeta**2 / 2 - Z * zeta)) < 1e-9 and abs(F_s - 5 * zeta / 8) < 1e-8
e3 = [2 * a + b for a, b in map(slater_parts, (1.5, 1.7, 1.9))]
zeta_best = 1.7 - 0.2 * (e3[2] - e3[0]) / (2 * (e3[2] - 2 * e3[1] + e3[0]))
assert abs(zeta_best - zeta) < 1e-6

class Grid:
    def __init__(self, h, box):
        self.h = h
        self.r = h * np.arange(1, int(round(box / h)))
        self.kernel = 1 / np.maximum.outer(self.r, self.r)
    def norm(self, P):
        return P / np.sqrt(self.h * P @ P)
    def screening(self, P):                      # Y/r by running sums
        rho = P * P
        outer = np.cumsum((rho / self.r)[::-1])[::-1] - rho / self.r
        return self.h * (np.cumsum(rho) / self.r + outer)
    def lowest(self, U):
        off = np.full(len(self.r) - 1, -0.5 / self.h**2)
        w, v = eigh_tridiagonal(1 / self.h**2 - Z / self.r + U, off, select='i', select_range=(0, 0))
        return w[0], self.norm(v[:, 0] * np.sign(v[0, 0]))
    def F0(self, Pa, Pb):                        # explicit double sum
        return self.h**2 * (Pa * Pa) @ self.kernel @ (Pb * Pb)
    def parts(self, P):                          # T, Vne, F0 from the definitions
        dP = np.diff(np.concatenate(([0.0], P, [0.0]))) / self.h
        return self.h * dP @ dP, -2 * Z * self.h * np.sum(P * P / self.r), self.F0(P, P)
    def energy(self, P):
        return sum(self.parts(self.norm(P)))
    def scf(self):
        P = self.norm(slater(self.r, zeta)); U = self.screening(P); hist = []
        for _ in range(100):
            eps, Pn = self.lowest(U)
            T, V, F = self.parts(Pn)
            hist.append((eps, T + V + F, F, self.F0(P, Pn)))
            Un = self.screening(Pn); change = np.max(abs(Un - U)); P, U = Pn, Un
            if change < 1e-10:
                return np.array([eps, T + V + F, T, V, F]), P, U, hist
        raise AssertionError("iteration did not converge")

# hydrogenic ion: diagonalisation against the exact discrete eigenvalue
g = Grid(0.04, R)
eps_hyd = g.lowest(0 * g.r)[0]
assert abs(eps_hyd + (np.sqrt(1 + (Z * g.h)**2) - 1) / g.h**2) < 1e-10

steps = [0.08, 0.04, 0.02, 0.01]
A = []
for h in steps:
    g = Grid(h, R)
    vals, P, U, hist = g.scf()
    A.append(vals)
    assert abs(vals[1] - (2 * vals[0] - vals[4])) < 1e-9
A = np.array(A)
r, h = g.r, g.h                                  # finest grid from here on
assert abs(Grid(0.04, 12.0).scf()[0] - A[1]).max() < 1e-8       # box size is irrelevant
assert np.all(P[r < 15] > 0)                     # nodeless
assert abs(U - h * g.kernel @ P**2).max() < 1e-12
Y = U * r
assert abs((Y[2:] - 2 * Y[1:-1] + Y[:-2]) / h**2 + (P**2 / r)[1:-1]).max() < 1e-8

# away from self-consistency the identity fails by 2 (F0[out] - F0[in,out])
gaps = [e - (2 * ep - f) for ep, e, f, fx in hist]
assert abs(gaps[0]) > 1e-3
for (ep, e, f, fx), gap in zip(hist, gaps):
    assert abs(gap - 2 * (f - fx)) < 1e-9 and e > A[-1, 1] - 1e-11
ratio_scf = (hist[8][0] - A[-1, 0]) / (hist[7][0] - A[-1, 0])
assert -0.6 < ratio_scf < 0

# E is stationary at the solution (a minimum along the three directions tried,
# quadratic in the change), but not at the Slater start
P0 = g.norm(slater(r, zeta)); slopes, slopes0 = [], []
for dP in (r * np.exp(-r), r**2 * np.exp(-2 * r), r * np.exp(-3 * r)):
    lam = 1e-4
    slopes.append((g.energy(P + lam * dP) - g.energy(P - lam * dP)) / (2 * lam))
    slopes0.append((g.energy(P0 + lam * dP) - g.energy(P0 - lam * dP)) / (2 * lam))
    up1, up2 = g.energy(P + 2e-3 * dP) - A[-1, 1], g.energy(P + 1e-3 * dP) - A[-1, 1]
    assert up2 > 0 and abs(up1 / up2 - 4) < 0.05
assert max(map(abs, slopes)) < 1e-6 and max(map(abs, slopes0)) > 1e-2

# Richardson extrapolation, with the assumed error orders checked
B = (4 * A[1:] - A[:-1]) / 3
C = (16 * B[1:] - B[:-1]) / 15
ratio2 = (A[1] - A[2]) / (A[2] - A[3]); ratio4 = (B[0] - B[1]) / (B[1] - B[2])
assert abs(ratio2[:2] - 4).max() < 0.1 and abs(ratio4[1] - 16) < 1
eps, E, T, Vne, F0 = C[-1]
err = abs(C[1] - C[0]) / 63
assert err[:2].max() < 1e-8
I = (T + Vne) / 2
assert abs(E + 2.861680) < 5e-7 and abs(eps + 0.917956) < 5e-7
assert abs(E - (2 * eps - F0)) < 1e-8
assert abs(E + T) < 1e-7                         # virial theorem
assert I > -Z**2 / 2                             # frozen orbital lies above relaxed He+

# cusp and tail
cusp = np.polyfit(r[:12], np.log(P[:12] / r[:12]), 3)[-2]
assert abs(cusp + Z) < 2e-3
kappa = np.sqrt(-2 * eps); j = int(round(10 / h)) - 1
tail = (np.log(P[j + 10]) - np.log(P[j - 10])) / (20 * h)
tail_formula = -kappa + (Z - 1) / kappa / r[j]
assert abs(tail - tail_formula) < 2e-3           # next term is O(1/r^2)

# Gaussian-basis solution with F = h + 2J - K
expo = 0.02 * 2.0**np.arange(28)
mol = gto.M(atom='He 0 0 0', basis={'He': [[0, [float(a), 1.0]] for a in expo]}, verbose=0)
S = mol.intor('int1e_ovlp'); H = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e')
def fock(D):
    return H + 2 * np.einsum('ijkl,kl->ij', eri, D) - np.einsum('ikjl,kl->ij', eri, D)
c = eigh(H, S)[1][:, 0]; D = np.outer(c, c)
for _ in range(80):
    c = eigh(fock(D), S)[1][:, 0]; c = c / np.sqrt(c @ S @ c)
    D = 0.3 * D + 0.7 * np.outer(c, c)
D = np.outer(c, c)
eps_g = c @ fock(D) @ c
E_g = np.sum(D * (H + fock(D)))
F_g = np.einsum('ijkl,ij,kl->', eri, D, D)
assert abs(E_g - E) < 2e-7 and abs(eps_g - eps) < 2e-7 and abs(F_g - F0) < 4e-7
assert abs(2 * eps - F_g + T) < 5e-7             # grid eps, Gaussian F0, virial E

print(f"Z = {Z:.0f}, box R = {R:.0f} bohr; energies in hartree (Eh), lengths in bohr")
print(f"Slater start: zeta = {zeta_best:.6f} 1/bohr, I = {I_s:.6f} Eh, F0 = {F_s:.6f} Eh")
print(f"Slater start: E = {2*I_s+F_s:.6f} Eh, I + F0 = {I_s+F_s:.6f} Eh")
print(f"hydrogenic test, h = 0.04 bohr: eps_h = {eps_hyd:.9f} Eh")
print("iterations at h = 0.01 bohr: k, eps, E, F0, E-(2eps-F0) in Eh")
for k in range(6):
    print(f"  {k+1} {hist[k][0]:.7f} {hist[k][1]:.9f} {hist[k][2]:.7f} {gaps[k]:+.2e}")
print(f"iterations needed = {len(hist)}, error ratio of eps per iteration = {ratio_scf:.3f}")
print(f"max |dE/dlambda|: solution {max(map(abs, slopes)):.1e} Eh, start {max(map(abs, slopes0)):.4f} Eh")
print("converged grids: h (bohr), eps, E, T, F0 in Eh")
for hh, a in zip(steps, A):
    print(f"  {hh:.2f} {a[0]:.9f} {a[1]:.9f} {a[2]:.9f} {a[4]:.9f}")
print("first extrapolation: pair of h, eps, E, T, F0 in Eh")
for k, b in enumerate(B):
    print(f"  {steps[k]:.2f}/{steps[k+1]:.2f} {b[0]:.9f} {b[1]:.9f} {b[2]:.9f} {b[4]:.9f}")
print(f"difference ratios of E: raw {ratio2[1]:.3f}, once extrapolated {ratio4[1]:.2f}")
print(f"estimated remaining error: eps {err[0]:.0e} Eh, E {err[1]:.0e} Eh")
print(f"eps = {eps:.8f} Eh = {eps*EV:.4f} eV")
print(f"E   = {E:.8f} Eh = {E*EV:.4f} eV")
print(f"T = {T:.8f} Eh, Vne = {Vne:.8f} Eh, F0 = {F0:.8f} Eh, I = {I:.8f} Eh")
print(f"2 eps = {2*eps:.8f} Eh, 2 eps - F0 = {2*eps-F0:.8f} Eh")
print(f"virial ratio -(Vne+F0)/T = {-(Vne+F0)/T:.8f}")
print(f"Gaussians: {len(expo)} s, exponents {expo[0]:.2f} * 2^k 1/bohr^2")
print(f"Gaussians: E = {E_g:.8f} Eh, eps = {eps_g:.8f} Eh, F0 = {F_g:.8f} Eh")
print(f"mixed check: 2 eps(grid) - F0(Gauss) = {2*eps-F_g:.7f} Eh, -T = {-T:.7f} Eh")
print(f"cusp R'/R at 0 = {cusp:.4f} 1/bohr; kappa = {kappa:.6f} 1/bohr, power = {(Z-1)/kappa:.4f}")
print(f"P'/P at 10 bohr: grid {tail:.4f}, asymptotic {tail_formula:.4f} 1/bohr")
print(f"ionisation: Koopmans {-eps:.6f} Eh = {-eps*EV:.3f} eV")
print(f"ionisation: relaxed ion {-Z**2/2-E:.6f} Eh = {(-Z**2/2-E)*EV:.3f} eV")
print(f"relaxation energy I + Z^2/2 = {I+Z**2/2:.6f} Eh")
print(f"E(Slater) - E = {2*I_s+F_s-E:.6f} Eh; 1 Eh = {EV:.6f} eV")
print("h = 0.01 bohr: r (bohr), P (bohr^-1/2), Slater P, Y")
for x in (0.1, 0.5, 1.0, 2.0, 5.0):
    k = int(round(x / h)) - 1
    print(f"  {r[k]:.1f} {P[k]:.4f} {slater(x, zeta):.4f} {Y[k]:.4f}")
print("no test failed")
```

Running it gives:

```
Z = 2, box R = 20 bohr; energies in hartree (Eh), lengths in bohr
Slater start: zeta = 1.687500 1/bohr, I = -1.951172 Eh, F0 = 1.054688 Eh
Slater start: E = -2.847656 Eh, I + F0 = -0.896484 Eh
hydrogenic test, h = 0.04 bohr: eps_h = -1.996810199 Eh
iterations at h = 0.01 bohr: k, eps, E, F0, E-(2eps-F0) in Eh
  1 -0.9035962 -2.861273087 1.0200474 -3.40e-02
  2 -0.9206593 -2.861341567 1.0272511 +7.23e-03
  3 -0.9170488 -2.861346579 1.0252342 -2.01e-03
  4 -0.9180565 -2.861347011 1.0258235 +5.90e-04
  5 -0.9177618 -2.861347048 1.0256505 -1.73e-04
  6 -0.9178483 -2.861347052 1.0257013 +5.09e-05
iterations needed = 18, error ratio of eps per iteration = -0.294
max |dE/dlambda|: solution 1.0e-09 Eh, start 0.0265 Eh
converged grids: h (bohr), eps, E, T, F0 in Eh
  0.08 -0.909970721 -2.840681883 2.799306944 1.020740442
  0.04 -0.915933144 -2.856371570 2.845794421 1.024505282
  0.02 -0.917448296 -2.860349157 2.857689975 1.025452565
  0.01 -0.917828642 -2.861347052 2.860681321 1.025689768
first extrapolation: pair of h, eps, E, T, F0 in Eh
  0.08/0.04 -0.917920619 -2.861601466 2.861290246 1.025760229
  0.04/0.02 -0.917953346 -2.861675019 2.861655160 1.025768327
  0.02/0.01 -0.917955424 -2.861679684 2.861678436 1.025768836
difference ratios of E: raw 3.986, once extrapolated 15.77
estimated remaining error: eps 5e-10 Eh, E 1e-09 Eh
eps = -0.91795556 Eh = -24.9788 eV
E   = -2.86167999 Eh = -77.8703 eV
T = 2.86167999 Eh, Vne = -6.74912885 Eh, F0 = 1.02576887 Eh, I = -1.94372443 Eh
2 eps = -1.83591112 Eh, 2 eps - F0 = -2.86167999 Eh
virial ratio -(Vne+F0)/T = 2.00000000
Gaussians: 28 s, exponents 0.02 * 2^k 1/bohr^2
Gaussians: E = -2.86167999 Eh, eps = -0.91795556 Eh, F0 = 1.02576886 Eh
mixed check: 2 eps(grid) - F0(Gauss) = -2.8616800 Eh, -T = -2.8616800 Eh
cusp R'/R at 0 = -2.0000 1/bohr; kappa = 1.354958 1/bohr, power = 0.7380
P'/P at 10 bohr: grid -1.2817, asymptotic -1.2812 1/bohr
ionisation: Koopmans 0.917956 Eh = 24.979 eV
ionisation: relaxed ion 0.861680 Eh = 23.448 eV
relaxation energy I + Z^2/2 = 0.056276 Eh
E(Slater) - E = 0.014024 Eh; 1 Eh = 27.211386 eV
h = 0.01 bohr: r (bohr), P (bohr^-1/2), Slater P, Y
  0.1 0.3899 0.3703 0.1656
  0.5 0.9241 0.9428 0.6480
  1.0 0.7893 0.8110 0.8939
  2.0 0.3332 0.3000 0.9914
  5.0 0.0110 0.0047 1.0000
no test failed
```
